# Burnside's lemma and the Pólya inventory of isomers and site occupations

**Problem.** Each of the $n$ sites of a rigid frame is occupied by one of $m$ species. Derive the number of arrangements that are distinct under a symmetry group of the frame, in total and at each composition. Separate the chiral from the achiral arrangements. Then count the isomers of an octahedral complex $\mathrm{MA_2B_2C_2}$.

## 1. Premises and conventions

**P1. Sites and group.** The sites form a finite set $X=\{1,\dots,n\}$. A finite group $G$ of order $|G|$ acts on $X$: each element $g$ permutes the sites, the identity $E$ leaves every site in place, and $(gh)s=g(hs)$ for every site $s$. In a product the right-hand factor acts first.

**P2. Species.** Each site holds one of the species $c=1,\dots,m$; a vacancy counts as a species. A species is a label without orientation or handedness, and the operations of $G$ do not change it. An *arrangement* is a map $f$ that gives the species $f(s)$ on each site $s$. All $m^n$ maps are allowed, and they form the set $\Omega$.

**P3. Equivalence.** The operation $g$ carries the occupant of site $s$ to site $gs$, so that

$$(gf)(s)=f(g^{-1}s). \tag{1}$$

Two arrangements $f$ and $f'$ count as the same when $f'=gf$ for some $g$ in $G$, and as distinct otherwise.

**P4. Weights.** Each species has a commuting variable $w_c$. An arrangement with $\nu_c$ sites of species $c$ has the *composition* $\nu=(\nu_1,\dots,\nu_m)$ and the *weight*

$$W(f)=\prod_{s\in X}w_{f(s)}=\prod_{c=1}^{m}w_c^{\nu_c}. \tag{2}$$

## 2. The distinct arrangements are orbits

Equation (1) defines an action of $G$ on $\Omega$, because $Ef=f$ and

$$\big(g(hf)\big)(s)=(hf)(g^{-1}s)=f(h^{-1}g^{-1}s)=\big((gh)f\big)(s).$$

The relation in P3 is therefore an equivalence relation. It is reflexive because $f=Ef$. It is symmetric because $f'=gf$ gives $f=g^{-1}f'$. It is transitive because $f'=gf$ and $f''=hf'$ give $f''=(hg)f$.

Its classes, the *orbits* $Gf=\{gf:g\in G\}$, divide $\Omega$ into disjoint sets. The number of distinct arrangements is the number of orbits.

As $s$ runs through $X$, the site $g^{-1}s$ also runs through $X$ once. Hence $W(gf)$ has the same factors as $W(f)$, and

$$W(gf)=W(f). \tag{3}$$

All members of an orbit $\omega$ thus share one composition and one weight, written $W(\omega)$.

## 3. The size of an orbit

The *stabiliser* of $f$ is $G_f=\{g\in G:gf=f\}$. It contains $E$ and is closed under products and inverses, so it is a subgroup.

Two operations give the same image, $gf=hf$, if and only if $h^{-1}gf=f$, that is, if and only if $g$ lies in the coset $hG_f$. This coset has $|G_f|$ elements, since multiplication by $h$ is one-to-one. As $g$ runs through $G$, each member of the orbit is therefore produced $|G_f|$ times, which gives the orbit–stabiliser relation

$$|G|=|Gf|\,|G_f|. \tag{4}$$

## 4. Burnside's lemma

Let $Y$ be a subset of $\Omega$ that $G$ maps into itself, so that $Y$ is a union of orbits. By (3), the arrangements of one composition form such a subset, as does $\Omega$ itself. Define

$$\operatorname{Fix}g=\{f\in Y:gf=f\}.$$

Let $S$ be the sum of $W(f)$ over all pairs $(g,f)$ with $f\in Y$ and $gf=f$. This finite sum can be taken in two orders.

**Collecting the pairs by operation** gives

$$S=\sum_{g\in G}\ \sum_{f\in\operatorname{Fix}g}W(f).$$

**Collecting the pairs by arrangement**, each $f$ occurs once for every element of its stabiliser. With (4), and then (3),

$$S=\sum_{f\in Y}|G_f|\,W(f)=\sum_{\omega\subset Y}\ \sum_{f\in\omega}\frac{|G|}{|\omega|}\,W(\omega)=|G|\sum_{\omega\subset Y}W(\omega).$$

The last step holds because the inner sum has $|\omega|$ equal terms. Equating the two forms of $S$ gives the weighted lemma

$$\sum_{\omega\subset Y}W(\omega)=\frac{1}{|G|}\sum_{g\in G}\ \sum_{f\in\operatorname{Fix}g}W(f). \tag{5}$$

Setting every $w_c=1$ makes each weight equal to 1. The left side becomes the number $N$ of orbits in $Y$, and the result is **Burnside's lemma**:

$$\boxed{N=\frac{1}{|G|}\sum_{g\in G}|\operatorname{Fix}g|} \tag{6}$$

## 5. The arrangements fixed by one operation

Take $Y=\Omega$. The permutation produced by $g$ splits $X$ into disjoint cycles $(s,\,gs,\dots,g^{k-1}s)$, where $k$ is the least positive integer with $g^ks=s$. Let $j_k(g)$ be the number of cycles of length $k$. A site left in place is a cycle of length 1, so $\sum_k k\,j_k(g)=n$.

By (1), $gf=f$ means $f(g^{-1}s)=f(s)$ for every $s$. Replacing $s$ by $gs$ gives $f(s)=f(gs)$, and repeating the step shows that $f$ is constant along each cycle. Conversely, an arrangement that is constant on each cycle satisfies this condition. A fixed arrangement is therefore an independent choice of one species for each cycle.

A cycle of length $k$ filled with species $c$ contributes the factor $w_c^k$ to the weight. Define the power sums

$$p_k=\sum_{c=1}^{m}w_c^k .$$

Multiply together one power sum for each cycle. By the distributive law, the expanded product has one term for each choice of species on the cycles, and that term is the weight of the arrangement chosen. Hence

$$\sum_{f\in\operatorname{Fix}g}W(f)=\prod_{k=1}^{n}p_k^{\,j_k(g)}. \tag{7}$$

## 6. Pólya's inventory

The *cycle index* of the action of $G$ on the sites is the polynomial

$$Z_G(x_1,\dots,x_n)=\frac{1}{|G|}\sum_{g\in G}\prod_{k=1}^{n}x_k^{\,j_k(g)}. \tag{8}$$

Insert (7) into (5). The right side becomes $Z_G$ with $x_k=p_k$. On the left, collect the $N_G(\nu)$ orbits of composition $\nu$, which all have the weight (2). The result is **Pólya's theorem**:

$$\boxed{\sum_{\nu}N_G(\nu)\prod_c w_c^{\nu_c}=Z_G\Big(\sum_c w_c,\ \sum_c w_c^2,\ \dots,\ \sum_c w_c^n\Big)} \tag{9}$$

Different compositions have different monomials. The number of distinct arrangements of composition $\nu$ is therefore the coefficient of $\prod_c w_c^{\nu_c}$ on the right. Setting every $w_c=1$ gives the total over all compositions, $Z_G(m,\dots,m)$. These results hold under P1–P4.

To extract one coefficient, expand each factor of (7) by the multinomial theorem. If $r_{kc}$ is the number of cycles of length $k$ given to species $c$, then

$$N_G(\nu)=\frac{1}{|G|}\sum_{g\in G}F_g(\nu),\qquad F_g(\nu)=\sum_{\{r_{kc}\}}\ \prod_k\frac{j_k(g)!}{\prod_c r_{kc}!}. \tag{10}$$

The inner sum runs over the non-negative integers with $\sum_c r_{kc}=j_k(g)$ and $\sum_k k\,r_{kc}=\nu_c$. The number $F_g(\nu)$ counts the arrangements of composition $\nu$ fixed by $g$, so (10) is lemma (6) applied to one composition.

## 7. Chiral and achiral arrangements

Let $G$ now be the full point group of the frame, and suppose that it contains an improper operation $\sigma$, one with determinant $-1$. The proper rotations form a subgroup $H$. Determinants multiply, so the improper operations form the coset $H\sigma$, and $|G|=2|H|$.

Define *isomers* as arrangements that no proper rotation superimposes. A rotation that superimposes two arrangements maps the frame onto itself and so belongs to $H$. The isomers are thus the orbits of $H$.

Each orbit of $G$ can be written as

$$Gf=Hf\cup H(\sigma f),$$

where $H(\sigma f)$ is the mirror image of the isomer $Hf$. Two orbits of $H$ either coincide or are disjoint. If these two coincide, the isomer is *achiral*. If they are disjoint, they form a *pair of enantiomers*.

With $N_a$ achiral isomers and $N_p$ pairs at a given composition,

$$N_H=N_a+2N_p,\qquad N_G=N_a+N_p .$$

Solve for $N_p$ and $N_a$, and use (10), in which the proper rotations cancel from $2N_G-N_H$:

$$N_p=N_H-N_G,\qquad N_a=2N_G-N_H=\frac{1}{|H|}\sum_{g\in H\sigma}F_g(\nu). \tag{11}$$

## 8. Cycle indices of the octahedron

Place the sites $1,\dots,6$ at unit distance from the centre along $+x,-x,+y,-y,+z,-z$, in that order. An orthogonal map that preserves this set permutes the three axes and chooses a sign for each. The full group $O_h$ therefore has $3!\cdot2^3=48$ elements, and its rotation subgroup $O$ has 24.

The three axes through opposite sites each carry two quarter turns $C_4$ and one half turn $C_2$. The six axes through opposite edge midpoints each carry one half turn $C_2'$. The four axes through opposite face centres each carry two rotations $C_3$ by a third of a turn. With the identity this makes $1+6+3+6+8=24$ rotations, so the list is complete. The improper operations are these rotations multiplied by the inversion $i$.

Axes of one kind are carried into each other by rotations of $O$, which amounts to relabelling the sites. An operation and its inverse also have equal cycle lengths. One representative therefore gives the monomial for each row of the table.

| Operations | Image of $(x,y,z)$ | Cycles of the sites | Monomial |
|---|---|---|---|
| $E$ | $(x,y,z)$ | (1)(2)(3)(4)(5)(6) | $x_1^6$ |
| $6C_4$ | $(-y,x,z)$ | (1 3 2 4)(5)(6) | $x_1^2x_4$ |
| $3C_2$ | $(-x,-y,z)$ | (1 2)(3 4)(5)(6) | $x_1^2x_2^2$ |
| $6C_2'$ | $(y,x,-z)$ | (1 3)(2 4)(5 6) | $x_2^3$ |
| $8C_3$ | $(z,x,y)$ | (1 3 5)(2 4 6) | $x_3^2$ |
| $i$ | $(-x,-y,-z)$ | (1 2)(3 4)(5 6) | $x_2^3$ |
| $6S_4$ | $(y,-x,-z)$ | (1 4 2 3)(5 6) | $x_2x_4$ |
| $3\sigma_h$ | $(x,y,-z)$ | (1)(2)(3)(4)(5 6) | $x_1^4x_2$ |
| $6\sigma_d$ | $(-y,-x,z)$ | (1 4)(2 3)(5)(6) | $x_1^2x_2^2$ |
| $8S_6$ | $(-z,-x,-y)$ | (1 4 5 2 3 6) | $x_6$ |

By (8), the first five rows give

$$Z_O=\frac{1}{24}\left(x_1^6+6x_1^2x_4+3x_1^2x_2^2+6x_2^3+8x_3^2\right), \tag{12}$$

and all ten rows give

$$Z_{O_h}=\frac{1}{48}\left(x_1^6+3x_1^4x_2+9x_1^2x_2^2+7x_2^3+6x_1^2x_4+6x_2x_4+8x_3^2+8x_6\right). \tag{13}$$

## 9. Numerical illustration: $\mathrm{MA_2B_2C_2}$

Take a model precursor molecule for the vapour deposition of a metal film. It is assumed to be a rigid octahedron with a metal atom M at the centre and three kinds of unlinked ligands A, B and C that obey P2. By (9), we need the coefficient of $w_A^2w_B^2w_C^2$ after substituting $x_k=w_A^k+w_B^k+w_C^k$.

**Fixed arrangements.** Equation (10) gives the contribution of each monomial.

- For $x_1^6$, the six sites are filled freely, in $6!/(2!\,2!\,2!)=90$ ways.
- For $x_1^2x_2^2$, the two 2-cycles take two different species and the two fixed sites take the third, in $3\cdot2=6$ ways.
- For $x_2^3$, each 2-cycle takes a different species, in $3!=6$ ways.
- For $x_1^4x_2$, the 2-cycle takes one species and the four fixed sites share the other two, in $3\cdot4!/(2!\,2!)=18$ ways.
- A monomial containing $x_3$, $x_4$ or $x_6$ contributes 0, because such a cycle needs at least three equal ligands.

**Orbit counts.** From (12),

$$N_O=\frac{90+3\cdot6+6\cdot6}{24}=\frac{144}{24}=6.$$

The improper operations $i$, $3\sigma_h$ and $6\sigma_d$ add $6+3\cdot18+6\cdot6=96$ to the sum, so

$$N_{O_h}=\frac{144+96}{48}=5.$$

Equation (11) then gives $N_p=1$ and $N_a=4$.

**Check by direct classification.** Call two equal ligands *trans* when they occupy opposite sites and *cis* otherwise. Every operation of $O_h$ preserves this property. Two trans pairs force the third pair to be trans, so there are three cases.

1. *All pairs trans.* Assigning the species to the axes gives $3!=6$ arrangements. The stabiliser in $O$ keeps each axis in place and consists of $E$ and the three $C_2$. By (4) an orbit has 6 members, so there is 1 isomer.

2. *One pair trans.* There are three choices of the trans species, three of its axis and four placements of the two cis pairs around that axis, giving 36 arrangements. A stabilising rotation keeps the sum of the position vectors of a cis pair fixed. It is therefore $E$ or the $C_2'$ about that direction, and both fix the arrangement. An orbit has 12 members, so there are 3 isomers, one for each trans species.

3. *All pairs cis.* The axes carry the pairs AB, BC and CA, each in either direction, giving $3!\cdot2^3=48$ arrangements. A stabilising operation must keep each axis and each of its ends in place, so it is $E$, even in $O_h$. These arrangements form one orbit of $O_h$, which splits into 2 orbits of $O$ with 24 members each. They are the pair of enantiomers.

The three cases contain $6+36+48=90$ arrangements, which is the whole set. They form $1+3+2=6$ orbits of $O$, in agreement with the inventory.

**Answer.** The octahedral complex $\mathrm{MA_2B_2C_2}$ has **6 isomers** under $O$: 4 achiral isomers and 1 pair of enantiomers. When mirror images are identified, under $O_h$, there are 5 distinct arrangements.